**Three cyclopentadienyl rings: an A2′ ligand orbital with an f partner but no s, p or d partner**

The program treats the combination a2′ of the tangential e1 orbitals of three rings around a metal. It asserts that A2′ occurs once among the nine filled ligand π orbitals, is absent from s, p and d, and occurs once in f. For real pentagons at three ring rotations, it asserts that the overlap of a2′ with s, p and d vanishes and that the protection fails for g orbitals. It also asserts S(a2′,f) = (3√5/4) S_π/√(1+2s), where S_π is the overlap of one ring with the f orbital carrying one unit of angular momentum about the ring axis, and s is the overlap between tangential orbitals on different rings. S_π is computed both from Gaussian expansions and by direct quadrature. For a single-exponential f function with a mean radius of 0.05 nm the output gives S = 0.0066 and a level lowering of 0.10 meV, which grows to 64 meV at 0.11 nm with the other parameters fixed. The value of 0.10 meV is far too low for a real 4f shell, whose tail decays more slowly: in a separate calculation with the same two-level model, a Hartree–Fock–Slater 4f function of Ce³⁺ with a mean radius of 0.049 nm gives S of about 0.03 and a lowering of about 2 meV. A point-charge estimate gives a coupling of 5 meV to the s, p, d set in C3h and zero, to rounding, in C3v.

## Check in Python

```python
# RESULT UNDER TEST
# Three cyclopentadienyl rings lie around a metal, centroids in the xy plane at
# 0, 120, 240 degrees. The sum a2' of their tangential e1 pi orbitals has no metal
# s, p or d partner, but overlaps the f orbital y(3x^2-y^2), with
#   S(a2',f) = (3 sqrt5 / 4) S_pi / sqrt(1 + 2 s).
# S_pi : overlap of one ring e1 orbital with the f orbital having one unit of
#        angular momentum about that ring's axis
# s    : overlap of tangential e1 orbitals on two different rings; it depends
#        on how the pentagons are rotated about their own axes
# Exact D3h needs cylindrical rings; real pentagons are tested separately.
# Radial functions are r^l exp(-zeta r), expanded in Gaussians.
# Positive lobes of the carbon p orbitals point towards the metal.
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.special import lpmv
from pyscf import gto

BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]

# ---------- D3h operations and irreducible characters ----------
operations = []
for k in range(3):
    c, s = math.cos(2*math.pi*k/3), math.sin(2*math.pi*k/3)
    turn = np.array([[c, -s, 0], [s, c, 0], [0, 0, 1.0]])
    for flip_y in (1, -1):
        for flip_z in (1, -1):
            operations.append(turn @ np.diag([1.0, flip_y, flip_z]))


def irrep_characters(g):
    det_xy, tr_xy, z = np.linalg.det(g[:2, :2]), np.trace(g[:2, :2]), g[2, 2]
    return {"A1'": 1.0, "A2'": det_xy, "E'": tr_xy,
            "A1''": z*det_xy, "A2''": z, "E''": z*tr_xy}


def representation(functions, points):
    """Matrices of all operations in a function space, from sampled values."""
    values = functions(points)
    matrices = []
    for g in operations:
        moved = functions(points @ g)
        D = np.linalg.lstsq(values, moved, rcond=None)[0]
        assert np.max(abs(values @ D - moved)) < 1e-8   # space is closed
        matrices.append(D)
    return matrices


def multiplicities(matrices):
    count = {}
    for name in irrep_characters(np.eye(3)):
        total = sum(irrep_characters(g)[name]*np.trace(D)
                    for g, D in zip(operations, matrices))/12
        assert abs(total - round(total)) < 1e-7
        count[name] = int(round(total))
    return count


def harmonics(l):
    """Real spherical harmonics of order l, up to constant factors."""
    def evaluate(p):
        r = np.linalg.norm(p, axis=1)
        phi = np.arctan2(p[:, 1], p[:, 0])
        cols = []
        for m in range(-l, l+1):
            wave = np.cos(m*phi) if m >= 0 else np.sin(-m*phi)
            scale = math.sqrt(math.factorial(l-abs(m))/math.factorial(l+abs(m)))
            cols.append(scale*lpmv(abs(m), l, p[:, 2]/r)*wave)
        return np.array(cols).T
    return evaluate


def ring_frame(k):
    a = 2*math.pi*k/3
    return (np.array([math.cos(a), math.sin(a), 0]),
            np.array([-math.sin(a), math.cos(a), 0]))


def cylindrical_ring_orbitals(p):
    cols = []
    for kind in range(3):            # nodeless, tangential, vertical
        for k in range(3):
            n, t = ring_frame(k)
            d = p - 3.0*n
            shape = [np.ones(len(p)), d @ t, d[:, 2]][kind]
            cols.append(-(d @ n)*shape*np.exp(-0.2*np.sum(d*d, axis=1)))
    return np.array(cols).T


rng = np.random.default_rng(4)
sample = rng.uniform(-5, 5, (300, 3))
metal_content = [multiplicities(representation(harmonics(l), sample))
                 for l in range(7)]
for l in range(7):                   # independent count from allowed sin(3k phi)
    allowed = sum(1 for m in range(3, l+1, 3) if (l+m) % 2 == 0)
    assert metal_content[l]["A2'"] == allowed
ring_matrices = representation(cylindrical_ring_orbitals, sample)
ligand_content = multiplicities(ring_matrices)
assert ligand_content["A2'"] == 1
projector = sum(irrep_characters(g)["A2'"]*D
                for g, D in zip(operations, ring_matrices))/12
tangential_sum = np.array([0, 0, 0, 1, 1, 1, 0, 0, 0])/math.sqrt(3)
assert np.allclose(projector, np.outer(tangential_sum, tangential_sum), atol=1e-7)
spd_content = {x: sum(metal_content[l][x] for l in range(3)) for x in ligand_content}
matched = sum(min(spd_content[x], ligand_content[x])*(2 if x[0] == "E" else 1)
              for x in ligand_content)
assert matched == 8

# ---------- filled pi levels of one ring ----------
adjacency = np.roll(np.eye(5), 1, axis=0) + np.roll(np.eye(5), -1, axis=0)
huckel = np.sort(np.linalg.eigvalsh(adjacency))[::-1]
e1_vector = np.cos(2*math.pi*np.arange(5)/5)
assert np.allclose(adjacency @ e1_vector, huckel[1]*e1_vector)
assert abs(huckel[1]-huckel[2]) < 1e-12 and huckel[2] > 0 > huckel[3]

# ---------- real pentagonal rings with atomic orbitals ----------
RING_NM, DIST_NM, ZETA_C = 0.12, 0.255, 1.6
ring_radius, distance = RING_NM/BOHR_NM, DIST_NM/BOHR_NM
MEAN_NM = {0: 0.21, 1: 0.26, 2: 0.15, 3: 0.05, 4: 0.15}
N_FINE, N_COARSE, N_POTENTIAL = 28, 20, 18


def slater_shell(l, zeta, n_gauss):
    """Gaussian expansion of r^l exp(-zeta r).

    exp(-zeta r) is proportional to the integral over ln(a) of
    a^(-1/2) exp(-zeta^2/(4a)) exp(-a r^2); equal steps in ln(a) are used.
    The last factor of coef converts to normalised Gaussians.
    """
    ratio = np.geomspace(0.01, 50, n_gauss)          # a / zeta^2
    coef = ratio**-0.5*np.exp(-0.25/ratio)*ratio**(-(2*l+3)/4)
    return [l] + [[float(q*zeta**2), float(c)] for q, c in zip(ratio, coef)]


def make_molecule(atoms, f_mean_nm, n_gauss):
    # element labels only carry the basis functions; no electrons are computed
    means = dict(MEAN_NM)
    means[3] = f_mean_nm
    metal = [slater_shell(l, (2*l+3)/2/(means[l]/BOHR_NM), n_gauss)
             for l in range(5)]
    return gto.M(atom=atoms, unit="Bohr", spin=None, verbose=0,
                 basis={"H": metal, "C": [slater_shell(1, ZETA_C, n_gauss)]})


N_METAL = 25                         # s, p, d, f, g functions on the metal
F_A2 = 9                             # position of y(3x^2-y^2)


def cluster(vertex_deg, f_mean_nm=MEAN_NM[3], n_gauss=N_FINE, lift=0.0):
    atoms, weights = [("H", (0.0, 0.0, lift))], []
    for k in range(3):
        n, t = ring_frame(k)
        w = np.zeros(N_METAL+45)
        for j in range(5):
            a = math.radians(vertex_deg+72*j)
            pos = distance*n + ring_radius*(math.cos(a)*t
                                            + math.sin(a)*np.array([0, 0, 1.0]))
            atoms.append(("C", tuple(float(v) for v in pos)))
            start = N_METAL+3*(5*k+j)
            w[start:start+3] = -math.cos(a)*n
        weights.append(w)
    mol = make_molecule(atoms, f_mean_nm, n_gauss)
    S = mol.intor("int1e_ovlp")
    rings = [w/math.sqrt(w @ S @ w) for w in weights]
    total = sum(rings)
    return mol, S, rings, total/math.sqrt(total @ S @ total)


def symmetry_count(mol):
    xyz = mol.atom_coords()[1:]
    return sum(all(np.min(np.linalg.norm(xyz-q, axis=1)) < 1e-6 for q in xyz @ g.T)
               for g in operations)


ROTATIONS = (90, 0, 10)              # vertex direction, degrees from the tangent
orders, f_overlaps, spd_max, g_max, inter = {}, {}, {}, {}, {}
for angle in ROTATIONS:
    mol, S, rings, a2 = cluster(angle)
    o = S[:N_METAL] @ a2
    orders[angle] = symmetry_count(mol)
    inter[angle] = rings[0] @ S @ rings[1]
    spd_max[angle], f_overlaps[angle] = np.max(abs(o[:9])), o[F_A2]
    g_max[angle] = np.max(abs(o[16:]))
    assert spd_max[angle] < 1e-9 and np.max(abs(o[10:16])) < 1e-9
    assert g_max[angle] > 1e-6       # the protection ends at l = 4
assert [orders[a] for a in ROTATIONS] == [6, 6, 3]
# rotation acts on the f overlap only through the normalisation of a2'
unscaled = [f_overlaps[a]*math.sqrt(1+2*inter[a]) for a in ROTATIONS]
assert np.ptp(unscaled) < 1e-9

# cancellation between rings, and a comparison with a d-bonding combination
mol, S, rings, a2 = cluster(90)
py_parts = [S[2] @ v for v in rings]
dxy_parts = [S[4] @ v for v in rings]
assert abs(py_parts[0]) > 1e-3 and abs(dxy_parts[0]) > 1e-3
assert abs(sum(py_parts)) < 1e-9 and abs(sum(dxy_parts)) < 1e-9
e_prime = 2*rings[0]-rings[1]-rings[2]
e_prime /= math.sqrt(e_prime @ S @ e_prime)
d_overlap = np.linalg.norm(S[4:9] @ e_prime)

# one ring on the z axis: S_pi from Gaussians and from direct quadrature
angles = 2*math.pi*np.arange(5)/5
single_atoms = [("H", (0.0, 0.0, 0.0))] + [
    ("C", (float(ring_radius*math.cos(a)), float(ring_radius*math.sin(a)), distance))
    for a in angles]
single = make_molecule(single_atoms, MEAN_NM[3], N_FINE)
S1 = single.intor("int1e_ovlp")
v = np.zeros(N_METAL+15)
v[N_METAL+2::3] = -np.cos(angles)
ring_norm = math.sqrt(v @ S1 @ v)
S_pi = S1[13] @ v/ring_norm
x, w = np.polynomial.legendre.leggauss(80)
r, wr = 6*(x+1), 6*w
phi = 2*math.pi*np.arange(80)/80
Rg, Cg, Pg = np.meshgrid(r, x, phi, indexing="ij")
X, Y = Rg*np.sqrt(1-Cg**2)*np.cos(Pg), Rg*np.sqrt(1-Cg**2)*np.sin(Pg)
Z = Rg*Cg
zeta_f = 4.5/(MEAN_NM[3]/BOHR_NM)
f_value = ((2*zeta_f)**4.5/math.sqrt(math.factorial(8))*np.exp(-zeta_f*Rg)
           * math.sqrt(21/(32*math.pi))*X*(4*Z**2-X**2-Y**2))
ring_value = np.zeros_like(X)
for a in angles:
    d = np.sqrt((X-ring_radius*math.cos(a))**2+(Y-ring_radius*math.sin(a))**2
                + (Z-distance)**2)
    ring_value += (math.cos(a)*(2*ZETA_C)**2.5/math.sqrt(24)
                   * math.sqrt(3/(4*math.pi))*(distance-Z)*np.exp(-ZETA_C*d))
volume = (wr*r*r)[:, None, None]*w[None, :, None]*(2*math.pi/80)
S_pi_quad = np.sum(volume*f_value*ring_value)/ring_norm
# tolerance: finite Gaussian expansion of the exponential tails
assert abs(S_pi_quad/S_pi-1) < 1e-3
S_formula = {a: 3*math.sqrt(5)/4*S_pi/math.sqrt(1+2*inter[a]) for a in ROTATIONS}
for angle in ROTATIONS:
    assert abs(S_formula[angle]-f_overlaps[angle]) < 1e-8
S_f = f_overlaps[90]
_, S_small, _, a2_small = cluster(90, n_gauss=N_COARSE)
basis_shift = S_small[F_A2] @ a2_small-S_f
assert abs(basis_shift/S_f) < 0.01

# ---------- f-induced lowering of the filled level ----------
E_L, E_F, K_WH = -7.0, -4.0, 1.75


def lowering(overlap):
    H = K_WH*overlap*(E_L+E_F)/2
    exact = eigh([[E_L, H], [H, E_F]], [[1, overlap], [overlap, 1]],
                 eigvals_only=True)[0]-E_L
    return H-E_L*overlap, exact, -(H-E_L*overlap)**2/(E_F-E_L)


coupling, shift_exact, shift_second = lowering(S_f)
assert abs(shift_second/shift_exact-1) < 0.02
scan = []
for mean in (0.05, 0.08, 0.11):
    _, Sm, _, am = cluster(90, f_mean_nm=mean)
    overlap_m = Sm[F_A2] @ am
    scan.append((mean, overlap_m, lowering(overlap_m)[1]))
assert 0 < scan[0][1] < scan[1][1] < scan[2][1]

# ---------- neglected effects ----------


def potential_leak(angle):
    """Largest s, p, d element of kinetic energy plus point-charge potential."""
    mol, _, _, vec = cluster(angle, n_gauss=N_POTENTIAL)
    h = mol.intor("int1e_kin")
    for i, pos in enumerate(mol.atom_coords()):
        with mol.with_rinv_origin(pos):
            h = h + (-3.0 if i == 0 else 0.2)*mol.intor("int1e_rinv")
    return np.max(abs((h[:N_METAL] @ vec)[:9]))


leak_v, leak_h = potential_leak(90), potential_leak(0)
assert leak_v < 1e-8 and leak_h > 1e-7
LIFT_NM = 0.02
lift_leak = {}
for angle in (90, 0):
    _, Sl, _, al = cluster(angle, lift=LIFT_NM/BOHR_NM)
    lift_leak[angle] = np.max(abs((Sl[:N_METAL] @ al)[:9]))
assert lift_leak[90] < 1e-9 and lift_leak[0] > 1e-8
SO_EV, TEMP_K = 0.08, 450.0
so_split = 3.5*SO_EV
thermal = const.k*TEMP_K/const.e


def show(content):
    return " + ".join(f"{n}{x}" for x, n in content.items() if n)


print("Filled ligand pi orbitals:", show(ligand_content))
for l, name in enumerate("spdf"):
    print(f"Metal {name}:", show(metal_content[l]))
print("A2' count for l = 0..6:", [c["A2'"] for c in metal_content])
print("Ligand orbitals matched by s+p+d:", matched, "of 9")
print("Huckel ring levels (E-alpha)/beta:", np.round(huckel, 4))
print("D3h operations kept, vertex at 90, 0, 10 deg from tangent:",
      [orders[a] for a in ROTATIONS])
print(f"Input ring radius: {RING_NM:.3f} nm; metal-centroid: {DIST_NM:.3f} nm")
print(f"Input carbon 2p exponent: {ZETA_C:.2f} per bohr")
print("Input mean radii s,p,d,f,g:", list(MEAN_NM.values()), "nm")
print("One-ring overlaps with p_y, rings 1-3:", np.round(py_parts, 5))
print("One-ring overlaps with d_xy, rings 1-3:", np.round(dxy_parts, 5))
print(f"Largest a2' overlap with s,p,d, all rotations: {max(spd_max.values()):.1e}")
print(f"S_pi, Gaussian expansion: {S_pi:.6f}; quadrature: {S_pi_quad:.6f}")
print(f"Factor 3 sqrt5/4: {3*math.sqrt(5)/4:.6f}")
for a in ROTATIONS:
    print(f"Vertex {a} deg: inter-ring s = {inter[a]:.6f}, largest g {g_max[a]:.2e}")
    print(f"  S(a2',f) formula {S_formula[a]:.7f}, direct {f_overlaps[a]:.7f}")
print(f"Shift of S(a2',f), {N_COARSE} versus {N_FINE} Gaussians: {basis_shift:.1e}")
print(f"Overlap of tangential e' combination with d shell: {d_overlap:.5f}")
print(f"Input levels: ligand {E_L:.1f} eV, f {E_F:.1f} eV; K = {K_WH:.2f}")
print(f"Effective coupling H-E_L S: {coupling*1e3:.3f} meV")
print(f"Level shift, 2x2 solution: {shift_exact*1e3:.4f} meV")
print(f"Level shift, second order: {shift_second*1e3:.4f} meV")
for mean, ov, de in scan:
    print(f"Mean f radius {mean:.2f} nm: S = {ov:.5f}, shift = {de*1e3:.3f} meV")
print(f"Potential leak to s,p,d in C3v: {leak_v*HARTREE_EV*1e3:.1e} meV")
print(f"Potential leak to s,p,d in C3h: {leak_h*HARTREE_EV*1e3:.3g} meV")
print(f"Metal lifted {LIFT_NM:.2f} nm, s,p,d overlap, vertex 90 deg: {lift_leak[90]:.1e}")
print(f"Metal lifted {LIFT_NM:.2f} nm, s,p,d overlap, vertex 0 deg: {lift_leak[0]:.2e}")
print(f"Rough 4f spin-orbit constant: {SO_EV*1e3:.0f} meV; splitting: {so_split*1e3:.0f} meV")
print(f"Thermal energy at {TEMP_K:.0f} K: {thermal*1e3:.1f} meV")
print("verified")
```

Output:

```
Filled ligand pi orbitals: 1A1' + 1A2' + 2E' + 1A2'' + 1E''
Metal s: 1A1'
Metal p: 1E' + 1A2''
Metal d: 1A1' + 1E' + 1E''
Metal f: 1A1' + 1A2' + 1E' + 1A2'' + 1E''
A2' count for l = 0..6: [0, 0, 0, 1, 0, 1, 1]
Ligand orbitals matched by s+p+d: 8 of 9
Huckel ring levels (E-alpha)/beta: [ 2.     0.618  0.618 -1.618 -1.618]
D3h operations kept, vertex at 90, 0, 10 deg from tangent: [6, 6, 3]
Input ring radius: 0.120 nm; metal-centroid: 0.255 nm
Input carbon 2p exponent: 1.60 per bohr
Input mean radii s,p,d,f,g: [0.21, 0.26, 0.15, 0.05, 0.15] nm
One-ring overlaps with p_y, rings 1-3: [ 0.13701 -0.06851 -0.06851]
One-ring overlaps with d_xy, rings 1-3: [ 0.21527 -0.10763 -0.10763]
Largest a2' overlap with s,p,d, all rotations: 1.6e-16
S_pi, Gaussian expansion: 0.003878; quadrature: 0.003878
Factor 3 sqrt5/4: 1.677051
Vertex 90 deg: inter-ring s = -0.013953, largest g 5.53e-03
  S(a2',f) formula 0.0065955, direct 0.0065955
Vertex 0 deg: inter-ring s = -0.013604, largest g 1.16e-02
  S(a2',f) formula 0.0065932, direct 0.0065932
Vertex 10 deg: inter-ring s = -0.013809, largest g 7.43e-03
  S(a2',f) formula 0.0065946, direct 0.0065946
Shift of S(a2',f), 20 versus 28 Gaussians: -7.9e-08
Overlap of tangential e' combination with d shell: 0.26183
Input levels: ligand -7.0 eV, f -4.0 eV; K = 1.75
Effective coupling H-E_L S: -17.313 meV
Level shift, 2x2 solution: -0.0999 meV
Level shift, second order: -0.0999 meV
Mean f radius 0.05 nm: S = 0.00660, shift = -0.100 meV
Mean f radius 0.08 nm: S = 0.05501, shift = -6.899 meV
Mean f radius 0.11 nm: S = 0.17291, shift = -63.997 meV
Potential leak to s,p,d in C3v: 1.8e-12 meV
Potential leak to s,p,d in C3h: 5.01 meV
Metal lifted 0.02 nm, s,p,d overlap, vertex 90 deg: 8.7e-17
Metal lifted 0.02 nm, s,p,d overlap, vertex 0 deg: 4.09e-04
Rough 4f spin-orbit constant: 80 meV; splitting: 280 meV
Thermal energy at 450 K: 38.8 meV
verified
```
